# Decay of the First Two Even Modes in a Double-Gate Film, part 2

A semiconductor film of thickness \(2a\) and relative permittivity \(\varepsilon_s\) lies between two equal insulators of thickness \(b\) and relative permittivity \(\varepsilon_i\), each covered by a gate. Let \(x\) run along the channel from the source at \(x=0\), and \(y\) across the film from its middle. The permittivity at \(y\) is \(\varepsilon(y)\), and

\[
r=\frac{\varepsilon_s}{\varepsilon_i},\qquad \ell=a+rb,\qquad s=\frac{b}{\ell}.
\]

The source disturbs the long-channel potential, which depends on \(y\) alone, by an amount \(\phi\) that vanishes on the gates. If the fixed charge does not vary with \(x\) and the mobile charge is negligible,

\[
\nabla\cdot(\varepsilon\nabla\phi)=0 .
\tag{2}
\]

The modes are \(f(y)e^{-kx}\), where \(-(\varepsilon f')'=k^2\varepsilon f\), \(f=0\) at the gates, and \(f\) and \(\varepsilon f'\) are continuous. Modes with different rates are orthogonal:

\[
(k_m^2-k_n^2)\int\varepsilon f_mf_n\,dy=0 .
\tag{4}
\]

Matching the solutions in film and insulator gave the condition for the even modes,

\[
F(k)\equiv ka+A(kb)=\frac{m\pi}{2},\qquad m=1,3,5,\dots
\tag{6}
\]

where \(A(\theta)\) is the continuous branch of \(\arctan(r\tan\theta)\) with \(A(0)=0\). The odd modes obey the same equation with \(m=2,4,\dots\). Thus \(k_1\) belongs to the fundamental, \(k_2\) to an odd mode and \(k_3\) to the next even mode.

With \(q=m\pi/2\), expansion for fixed \(r\) and small \(s\) gave

\[
\frac{k_m\ell}{q}=1+\frac{r(r^2-1)}{3}\,q^2s^3+O(s^5)
\tag{10}
\]

and hence

\[
\frac{k_3}{k_1}=3\left[1+\frac{2\pi^2}{3}\,r(r^2-1)\,s^3+O(s^5)\right].
\tag{1}
\]

An insulator is thin here when both \(b\) and \(rb\) are small compared with \(a\). The ratio (1) is now derived again from the differential equation, without using (6) or its expansion, and then applied to a silicon device.

### A change of coordinate

Replace \(y\) by a coordinate \(\eta\) that is stretched inside the insulator:

\[
d\eta=\frac{\varepsilon_s}{\varepsilon(y)}\,dy .
\]

In the film \(\eta=y\). The insulator, of thickness \(b\), becomes a section of length \(rb\), and the gate sits at \(\eta=\ell\). Since \(\varepsilon\,d/dy=\varepsilon_s\,d/d\eta\), the left side of the mode equation becomes

\[
-\frac{d}{dy}\left(\varepsilon\frac{df}{dy}\right)=-\frac{\varepsilon_s}{\varepsilon}\frac{d}{d\eta}\left(\varepsilon_s\frac{df}{d\eta}\right)=-\frac{\varepsilon_s^2}{\varepsilon}\frac{d^2f}{d\eta^2}.
\]

Setting this equal to \(k^2\varepsilon f\) and dividing by \(\varepsilon_s^2/\varepsilon\) gives

\[
-\frac{d^2f}{d\eta^2}=k^2w(\eta)f,\qquad w=\left(\frac{\varepsilon}{\varepsilon_s}\right)^2=
\begin{cases}1,&\eta<a\\ 1/r^2,&a<\eta<\ell .\end{cases}
\tag{12}
\]

Both \(f\) and \(df/d\eta\) are now continuous, because \(\varepsilon_s\,df/d\eta=\varepsilon\,df/dy\). For even modes \(df/d\eta=0\) at \(\eta=0\), and \(f=0\) at \(\eta=\ell\).

This is the equation of a stretched string of unit tension and mass density \(w\), free to slide at one end and fixed at the other. Its frequencies are the decay rates. If the density were uniform, the even modes would be \(u=\cos K\eta\) with

\[
K=\frac{q}{\ell}=\frac{m\pi}{2\ell},
\]

and the second frequency would be three times the first. The insulator alters the density near the fixed end, where the string hardly moves. The remaining task is to show that the effect is of third order in \(s\).

### The frequencies approach those of the uniform string

The values of \(1/k^2\) are the stationary values of \(\int wf^2d\eta\big/\int f_\eta^2d\eta\), where \(f_\eta=df/d\eta\). Let \(z=\ell-\eta\) be the distance from the gate in the stretched coordinate. Since \(f\) vanishes at the gate, the Cauchy–Schwarz inequality gives \(f(z)^2\le z\int_0^\ell f_\eta^2d\eta\). Integrating over the altered section,

\[
\int_0^{rb}f^2dz\le\frac{(rb)^2}{2}\int_0^\ell f_\eta^2\,d\eta .
\]

Replacing the uniform density by \(w\) therefore changes the quotient, for any admissible \(f\), by at most \(|1-r^{-2}|(rb)^2/2\). By the min–max characterization of eigenvalues, each \(1/k^2\) moves by no more than this amount:

\[
\left|\frac{1}{k^2}-\frac{1}{K^2}\right|\le\frac{|r^2-1|\,b^2}{2}.
\tag{13}
\]

So \(k\to K\) as \(b\to0\) at fixed \(r\), which already proves the factor three in the limit. The bound is of second order, but the actual shift is smaller.

### The leading shift

Multiply the equation for \(f\) by \(u\) and the equation \(-u_{\eta\eta}=K^2u\) by \(f\), subtract, and integrate. The boundary term \([uf_\eta-fu_\eta]_0^\ell\) vanishes, since both slopes are zero at \(\eta=0\) and both functions are zero at \(\eta=\ell\). The result is an identity:

\[
k^2\int_0^\ell wfu\,d\eta=K^2\int_0^\ell fu\,d\eta .
\]

Write \(N=\int_0^\ell fu\,d\eta\), and let \(J\) be the part of this integral that comes from the insulator section. Since \(w=1\) in the film and \(1/r^2\) in that section, \(\int wfu\,d\eta=N-(1-r^{-2})J\), and

\[
\frac{K^2}{k^2}=1-\left(1-\frac1{r^2}\right)\frac{J}{N}.
\tag{14}
\]

Normalize \(f\) to \(\cos k\eta\) in the film. In the limit \(k\to K\), \(N\) tends to \(\int_0^\ell\cos^2K\eta\,d\eta=\ell/2\), because \(2K\ell=m\pi\) makes the oscillating part vanish.

To find \(J\), express both functions through \(z\). With \(K\ell=q\) and \(\cos q=0\), \(u=\cos(q-Kz)=\sigma\sin Kz\), where \(\sigma=\sin q=\pm1\). The mode itself obeys \(f_{zz}=-(k/r)^2f\) in this section, so

\[
f=\frac{pr}{k}\sin\frac{kz}{r},
\]

where \(p\) is its slope \(df/dz\) at the gate. At the interface \(z=rb\) the slope is \(p\cos kb\). From the film side it is \(-d(\cos k\eta)/d\eta=k\sin ka\). Hence \(p=k\sin ka/\cos kb\). As \(b\to0\), \(ka\to q\) and \(p\to\sigma K\), so near the gate both functions are \(\sigma Kz\) to leading order, and

\[
J\simeq K^2\int_0^{rb}z^2dz=\frac{K^2(rb)^3}{3}.
\]

By (14), \(k\) differs from \(K\) by a relative amount of order \(s^3\). This fixes the size of the neglected terms. Now \(ka=q-Krb+O(s^3)\), so \(\sin ka=\sigma[1+O(s^2)]\) and \(p=\sigma K[1+O(s^2)]\). The two sines in \(J\) also differ from their arguments by relative terms of order \(s^2\), while \(N\) changes by a relative amount of order \(s^3\). Taking the inverse square root of (14),

\[
\frac kK=1+\frac12\left(1-\frac1{r^2}\right)\frac{2}{\ell}\,\frac{K^2(rb)^3}{3}+O(s^5)
=1+\frac{r(r^2-1)}{3}\,q^2s^3+O(s^5).
\tag{15}
\]

The last step uses \(K=q/\ell\) and \((1-r^{-2})r^3=r(r^2-1)\). This is the same as (10), and the ratio for \(q=3\pi/2\) and \(q=\pi/2\) is again (1).

The three powers of \(s\) now have a plain origin. Two come from the square of a displacement that grows linearly from the fixed end, and one from the length of the altered section. For \(r>1\) the end is lighter than the rest, and both frequencies rise. The second mode has three times the slope at the fixed end, so its relative shift is nine times larger, and the ratio rises above three.

### What each derivation assumes

Both derivations assume the linear equation (2), a permittivity that does not vary along the channel, ideal gates, and a symmetric structure. They differ in what they ask of the insulator.

The matching derivation needs uniform layers, so that the solutions are sines and cosines. In return it gives a condition valid at any thickness. It covers the odd modes, determines the side of three for \(a>2b\), and describes the regime of small \(b/a\) but \(rb\gtrsim a\), where the factor three fails.

The string derivation needs a thin insulator from the start and yields no closed condition for a thick one. It does not need a uniform insulator. If \(\varepsilon\) varies across the insulator, as in a stack of two materials, \(rb\) is replaced by the stretched thickness \(h=\int(\varepsilon_s/\varepsilon)\,dy\), and \(\ell=a+h\). The same steps lead to a leading relative shift \((K^2/\ell)\int_0^h(1-w)z^2dz\). The factor three in the thin limit thus does not depend on the insulator being a single layer.

### A silicon example

Take a silicon film with \(2a=20\) nm and 1 nm of SiO\(_2\) on each side, with rough permittivities 11.7 and 3.9. Then \(r=3.0\), \(rb=3.0\) nm, \(\ell=10+3=13\) nm and \(s=1/13=0.077\). The leading estimate of the fundamental decay length is \(2\ell/\pi=8.28\) nm, and one third of it is 2.76 nm.

The full condition (6) gives \(k_1=0.1219\) nm\(^{-1}\) and \(k_3=0.3832\) nm\(^{-1}\). As a check on the second root, \(3\tan0.3832=1.209\), whose arctangent is 0.880, and \(3.832+0.880=4.712=3\pi/2\). The decay lengths are

\[
\frac1{k_1}=8.21\ \text{nm}=82.1\ \text{Å},\qquad \frac1{k_3}=2.61\ \text{nm}=26.1\ \text{Å},
\]

and the ratio is 3.14. The odd mode between them has \(k_2/k_1=2.04\).

The cubic formula gives 3.22. It has the right sign, but it overstates the departure from three by about half. The reason lies in the second even mode. Its phase across the insulator section is \(Krb=3(3\pi/26)=1.09\), where the sine is no longer close to its argument. With \(\sin^2\) kept in place of the square of its argument, the first-order relative shift of \(k_3\) falls from 0.081 to 0.064. The full shift is \(2.759/2.609-1=0.057\). For 0.5 nm of SiO\(_2\) on the same film the full ratio is 3.03.

### How much of the second mode reaches the channel

Let the source hold \(\phi\) at 0.50 V across the film at \(x=0\), with a linear fall to zero across each insulator. This suits an undoped film, whose long-channel potential is flat. By (4), the amplitude of a mode is the overlap of this profile with \(f\), weighted by \(\varepsilon\) and divided by \(\int\varepsilon f^2dy\). At the midplane the amplitudes are 1.22 and \(-0.306\) of the source value, so the second mode starts at \(0.306/1.22=25\%\) of the fundamental. One fundamental decay length from the source, this share has been multiplied by \(e^{-(3.145-1)}=0.117\), which leaves 2.9%. In the middle of a 50 nm gate it is 0.04%. The fundamental alone describes the disturbance from the source well in the middle of this channel, but not in the first few nanometres.

A two-dimensional numerical solution of (2) with this source profile gave rates of 0.1218 and 0.3822 nm\(^{-1}\). The second was read between 14 and 20 nm, after the fundamental had been removed by means of its measured far-field profile. No mode formula entered the reading.

### The model beside real transistors

A film of 20 nm is thick for a scaled double-gate transistor or fin, where the thickness is roughly 5 to 10 nm. With the insulator held at 1 nm of SiO\(_2\), a 10 nm film has a ratio of 3.46, so the thin-insulator limit is a poorer approximation for this thinner film. Scaled devices also use insulators of high permittivity. For the 20 nm film with a single layer of 2 nm and permittivity 20, \(r<1\) and the ratio is 2.95. Real stacks usually keep a thin layer of SiO\(_2\) next to the silicon. Its permittivity is below that of the film, so it shifts the ratio the other way and can bring it above three.

The assumption of negligible mobile charge is broken near the source, since electrons spill from it into the region where the second mode is strongest. With \(10^{20}\) cm\(^{-3}\) donors at 300 K, a nonlinear solution with Fermi–Dirac electrons gives midplane densities of about \(3\times10^{18}\) cm\(^{-3}\) at 2 nm and \(7\times10^{14}\) cm\(^{-3}\) at 10 nm. Beyond the spill, the measured rates are 0.1217 and 0.3820 nm\(^{-1}\), almost unchanged. The amplitudes do change: the fundamental falls by 8% and the second mode grows by 5%, relative to the solution without electrons. At 400 K the same reading gives 0.372 nm\(^{-1}\) for the second rate, about 3% lower. This should not be taken as a change in the mode itself. The reading removes the fundamental by assuming that the far field contains nothing else, and at 400 K the residual electrons add a small potential of their own there.

Some other effects can be estimated simply. For a (100) film, the confinement energy is about 1 meV in the two valleys with a mass of 0.92 electron masses across the film and about 5 meV in the four valleys with a mass of 0.19, against a thermal energy of 26 meV at 300 K. For a barrier with source and drain at equal potential, where the net current is zero, tunnelling through the top adds an estimated 2% to the thermal current flowing in each direction, for a mass of 0.19 electron masses. The transverse insulator field at the source edge is 5 MV/cm, about half of a rough breakdown field. The total field is larger close to the film surface, where the kink in the assumed source profile makes the lateral field of the model grow without limit, so this figure does not establish a margin against breakdown at the corner. A simple tunnelling estimate gives a transmission of order \(10^{-5}\) through 1 nm of oxide, so gate leakage can matter for power even where it leaves the potential unchanged. The depletion of the source, a gradual doping profile and the atomic structure of the interfaces are not included, and their effect on the amplitudes has not been estimated here. The numerical output lists the values used in this example.

## Computed results

```
film thickness 2a: 20.0 nm; insulator b: 1.0 nm
gate length: 50 nm; source barrier: 0.50 eV
permittivities film, insulator: 11.7, 3.9; r = 3.000
electrical insulator thickness r*b: 3.00 nm; s = 0.0769
k1, k2 (odd), k3: 0.1219, 0.2490, 0.3832 1/nm
decay length, fundamental: 8.206 nm = 82.06 angstrom
decay length, second even: 2.609 nm = 26.09 angstrom
first-order lengths, m=1 and 3: 8.276, 2.759 nm
ratio k3/k1, full condition: 3.1447
ratio k3/k1, with cubic correction: 3.2156
ratio k2/k1 (odd mode): 2.0431
ratio, same film, 0.5 nm SiO2: 3.0328
ratio, 10 nm film, 1 nm SiO2: 3.4581
ratio, 20 nm film, 2 nm insulator of permittivity 20: 2.9525
ratio, b/a = 0.01 but r*b = a: 3.9817
midplane amplitudes / barrier, m=1 and 3: 1.2206, -0.3064
second/fundamental at x = 0: 25.10 %
second/fundamental at x = 1/k1: 2.94 %
second/fundamental at mid-gate: 0.0365 %
2D Laplace, measured k1, k3: 0.1218, 0.3822 1/nm; ratio 3.139
source donors: 1.0e+20 cm^-3; density-of-states mass: 1.08 m_e
with spill, 300 K, measured k1, k3: 0.1217, 0.3820 1/nm; ratio 3.138
with spill, 400 K, measured k1, k3: 0.1218, 0.3715 1/nm; ratio 3.050
spill / no spill, 300 K, fundamental amplitude: 0.921
spill / no spill, 300 K, second even amplitude: 1.048
midplane electron density at x = 2 nm, 300 K: 3.48e+18 cm^-3
midplane electron density at x = 5 nm, 300 K: 7.87e+16 cm^-3
midplane electron density at x = 10 nm, 300 K: 7.17e+14 cm^-3
thermal energy at 300 K: 0.0259 eV
confinement energy (mass 0.92 m_e): 0.00102 eV
source-drain tunnelling gain of current (0.19 m_e): 2.19 %
insulator field at source edge: 5.0 MV/cm (rough breakdown: 10)
gate tunnelling factor (rough 3.1 eV, 0.4 m_e): 1.1e-05
lateral midplane field 1 nm from source: 0.51 MV/cm
```
